**TOSS timings by Newton iteration, and what the rotor-phase average leaves**

The program solves \(F_1=F_2=0\) for four π-pulse times \(t_k\), in rotor periods, with acquisition starting at \(T=2(t_2-t_1+t_4-t_3)\). It asserts that the Jacobian agrees with finite differences, and that every converged random start lands on one of three closed-form roots. Sideband amplitudes are computed by integrating the tensor frequency and conjugating the magnetization at each pulse, then compared with \(A_Ne^{iN(\gamma+2\pi T)}\), where \(\gamma\) is the rotor phase and \(A_N\) are the Fourier coefficients of the anisotropic phase factor. The assertions confirm that the sideband power survives at each sampled \(\gamma\), that the uniform average over \(\gamma\) removes the sidebands, and that the centreband left is \(A_0\). Controls with a mistimed pulse and with an uneven distribution of \(\gamma\) bring sidebands back. The output shows the shortest sequences lasting 2.0000, 2.2411 and 1.7589 rotor periods. Anisotropy here means the deviation from the isotropic frequency of the principal value farthest from it, not the 1.5 times larger difference between that value and the mean of the other two. For asymmetry 0.5, the powder TOSS centreband falls from 0.9798 at an anisotropy of half the rotor frequency to −0.0742 at six times the rotor frequency.

## Numerical check

```python
"""TOSS with four ideal pi pulses under magic-angle spinning.
Result under test: the timings t_k (rotor periods) that satisfy
    F_m = 2 sum_k (-1)^(k+1) exp(2 pi i m t_k) - 1 = 0,  m = 1, 2,
with acquisition from T = 2(t2-t1+t4-t3), give sideband amplitudes
A_N exp(i N (gamma + 2 pi T)) for rotor phase gamma.  They vanish for N != 0
only after averaging over gamma, and the centreband left is A_0, not 1.
A_N: Fourier coefficients of exp(i xi(psi)); xi: zero-mean integral of the
anisotropic frequency.  D: traceless shift tensor in the rotor frame, in
units of the rotor frequency.  Offset: isotropic frequency, same units.
"""
import itertools
import numpy as np

TWO_PI = 2 * np.pi
SIGNS = np.array([1, -1, 1, -1])
ORDERS = np.array([1, 2])
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)


def toss_residual(t):
    f = 2 * np.exp(1j * TWO_PI * np.outer(ORDERS, t)) @ SIGNS - 1
    return np.concatenate([f.real, f.imag])


def toss_jacobian(t):
    waves = np.exp(1j * TWO_PI * np.outer(ORDERS, t))
    j = 2j * TWO_PI * ORDERS[:, None] * SIGNS * waves
    return np.vstack([j.real, j.imag])


def newton_step(t):
    return t - np.linalg.solve(toss_jacobian(t), toss_residual(t))


def acquisition_start(t):
    return 2 * (t[1] - t[0] + t[3] - t[2])


def shift_tensor(delta, eta, alpha, beta):
    ca, sa, cb, sb = np.cos(alpha), np.sin(alpha), np.cos(beta), np.sin(beta)
    rot_z = np.array([[ca, -sa, 0], [sa, ca, 0], [0, 0, 1]])
    rot_y = np.array([[cb, 0, sb], [0, 1, 0], [-sb, 0, cb]])
    rot = rot_y @ rot_z
    principal = delta * np.diag([-(1 + eta) / 2, -(1 - eta) / 2, 1.0])
    return rot @ principal @ rot.T


def tensor_frequency(D, psi):
    """Frequency from the definition: field direction in the rotor frame."""
    s, c = np.sqrt(2 / 3), np.sqrt(1 / 3)
    b = np.stack([s * np.cos(psi), s * np.sin(psi), c + 0 * psi], axis=-1)
    return np.sum((b @ D) * b, axis=-1)


def integrated_phase(D, offset, gammas, t_from, t_to):
    half = (t_to - t_from) / 2
    tau = t_from + half[:, None] * (NODES + 1)
    nu = tensor_frequency(D, gammas[:, None, None] + TWO_PI * tau[None])
    return TWO_PI * (2 * half * offset + half * (nu @ WEIGHTS))


def simulated_sidebands(D, offset, gammas, pulses, start, n=48):
    """Propagate the magnetization directly; rows: gamma, columns: order N."""
    m = np.ones((len(gammas), 1), complex)
    edges = [0.0, *pulses, start]
    for k in range(len(edges) - 1):
        end = np.array([edges[k + 1]])
        m = m * np.exp(1j * integrated_phase(D, offset, gammas, edges[k], end))
        if k < len(pulses):
            m = m.conj()          # ideal pi pulse about x
    times = start + np.arange(n) / n
    m = m * np.exp(1j * integrated_phase(D, offset, gammas, start, times))
    m = m * np.exp(-1j * TWO_PI * offset * (times - start))
    return np.fft.fft(m, axis=1) / n


def xi(D, psi):
    first = D[0, 2] * np.sin(psi) - D[1, 2] * np.cos(psi)
    second = ((D[0, 0] - D[1, 1]) / 2 * np.sin(2 * psi)
              - D[0, 1] * np.cos(2 * psi))
    return 2 * np.sqrt(2) / 3 * first + second / 3


def fourier_coefficients(D, n=128):
    psi = TWO_PI * np.arange(n) / n
    return np.fft.fft(np.exp(1j * xi(D, psi))) / n


def orientations(delta, eta, n_beta, n_alpha):
    x, w = np.polynomial.legendre.leggauss(n_beta)
    for cos_beta, weight in zip(x, w):
        for k in range(n_alpha):
            D = shift_tensor(delta, eta, np.pi * k / n_alpha, np.arccos(cos_beta))
            yield D, weight / (2 * n_alpha)


def powder_averages(delta, eta, n_beta=32, n_alpha=24):
    """Powder means of A_N (fixed gamma) and of |A_N|^2."""
    mean, power = 0, 0
    for D, weight in orientations(delta, eta, n_beta, n_alpha):
        a = fourier_coefficients(D)
        mean = mean + weight * a
        power = power + weight * abs(a) ** 2
    return mean, power


# ---- Newton iteration, Jacobian and closed-form roots ----
t = np.array([0.15, 0.25, 0.85, 1.75])
h = 1e-6
numeric_jacobian = np.column_stack([
    (toss_residual(t + h * e) - toss_residual(t - h * e)) / (2 * h)
    for e in np.eye(4)])
assert np.allclose(numeric_jacobian, toss_jacobian(t), atol=1e-6)

history = [t]
while np.linalg.norm(toss_residual(history[-1])) > 1e-12 and len(history) < 12:
    history.append(newton_step(history[-1]))
pulses = history[-1]
start = acquisition_start(pulses)
a1, a2 = np.arccos(3 / 8) / TWO_PI, np.arccos(1 / 8) / TWO_PI
assert np.allclose(pulses, [a1, a2, 1 - a1, 2 - a2], atol=1e-11)
assert abs(start - 2) < 1e-10
errors = [np.linalg.norm(x - pulses) for x in history[:-1]]
quadratic = [errors[k + 1] / errors[k] ** 2 for k in range(len(errors) - 1)
             if errors[k + 1] > 1e-11]
assert len(quadratic) >= 2 and max(quadratic) < 50

print("Newton: step, t1..t4 (rotor periods), residual norm")
for k, x in enumerate(history):
    print(k, *[f"{v:.8f}" for v in x], f"{np.linalg.norm(toss_residual(x)):.2e}")
print("error(k+1)/error(k)^2 (1/period):", *[f"{v:.2f}" for v in quadratic])
print(f"Jacobian condition number at root: "
      f"{np.linalg.cond(toss_jacobian(pulses)):.2f}")


def pair_from_sum(s):
    centre, half = np.angle(s) / TWO_PI, np.arccos(abs(s) / 2) / TWO_PI
    return np.sort(np.array([centre - half, centre + half]) % 1)


im_p = np.sqrt(26 / 19 - (13 / 76) ** 2)
closed_roots = [(pair_from_sum(p), pair_from_sum(p - 0.5))
                for p in (0.75 + 0j, -13 / 76 + 1j * im_p, -13 / 76 - 1j * im_p)]

rng = np.random.default_rng(7)
hits = [0, 0, 0]
n_starts = 400
for _ in range(n_starts):
    x = rng.random(4)
    for _ in range(60):
        x = newton_step(x) % 1
        if np.linalg.norm(toss_residual(x)) < 1e-12:
            break
    else:
        continue
    found = np.concatenate([np.sort(x[[0, 2]]), np.sort(x[[1, 3]])])
    gaps = [np.max(abs(found - np.concatenate(r))) for r in closed_roots]
    assert min(gaps) < 1e-9       # no root outside the closed-form list
    hits[int(np.argmin(gaps))] += 1
assert min(hits) > 0
print(f"random starts: {n_starts}, converged to roots 1,2,3:", *hits)

sequences = []
for plus, minus in closed_roots:
    allowed = []
    for a, b in itertools.product((plus, plus[::-1]), (minus, minus[::-1])):
        for shift in itertools.product(range(3), repeat=4):
            x = np.array([a[0], b[0], a[1], b[1]]) + shift
            if np.all(np.diff(x) > 0) and acquisition_start(x) >= x[3]:
                allowed.append((round(acquisition_start(x), 9), tuple(x)))
    sequences.append(np.array(min(allowed)[1]))
assert np.allclose(sequences[0], pulses, atol=1e-10)
print("shortest ordered sequences: root, t1..t4, T (rotor periods)")
for k, x in enumerate(sequences):
    assert np.linalg.norm(toss_residual(x)) < 1e-11
    print(k + 1, *[f"{v:.4f}" for v in x], f"{acquisition_start(x):.4f}")

# ---- one crystallite ----
rotor_khz, delta_khz, eta, offset_khz = 2.5, 5.0, 0.5, 1.3
alpha_deg, beta_deg = 40.0, 65.0
delta, offset = delta_khz / rotor_khz, offset_khz / rotor_khz
print(f"rotor {rotor_khz} kHz, anisotropy {delta_khz} kHz, asymmetry {eta}, "
      f"offset {offset_khz} kHz")
print("root 1 pulse times and T (microseconds):",
      *[f"{1000 * v / rotor_khz:.2f}" for v in [*pulses, start]])
D = shift_tensor(delta, eta, np.radians(alpha_deg), np.radians(beta_deg))
gammas = TWO_PI * np.arange(48) / 48
A = fourier_coefficients(D)
orders = np.arange(-8, 9)
psi_grid = np.linspace(0, TWO_PI, 9)
slope = (xi(D, psi_grid + 1e-5) - xi(D, psi_grid - 1e-5)) / 2e-5
assert np.allclose(slope, tensor_frequency(D, psi_grid), atol=1e-8)

for x in sequences:
    T = acquisition_start(x)
    direct = simulated_sidebands(D, offset, gammas, x, T)
    phase = np.exp(1j * orders * (gammas[:, None] + TWO_PI * T))
    assert np.allclose(direct[:, orders], A[orders] * phase, atol=1e-9)
    assert np.allclose(np.sum(abs(direct) ** 2, axis=1), 1, atol=1e-9)
    averaged = direct.mean(axis=0)
    assert np.max(abs(averaged[1:])) < 1e-9
    assert abs(averaged[0] - A[0]) < 1e-9

toss = simulated_sidebands(D, offset, gammas, pulses, start)
toss_mean = toss.mean(axis=0)
mas_mean = simulated_sidebands(D, offset, gammas, (), 0.0).mean(axis=0)
assert np.allclose(mas_mean[orders], abs(A[orders]) ** 2, atol=1e-9)
assert abs(mas_mean.sum() - 1) < 1e-9
assert np.max(abs(toss[0, 1:])) > 0.05
print(f"crystallite alpha {alpha_deg} deg, beta {beta_deg} deg")
print("N, |TOSS| at gamma=0, |TOSS| gamma-averaged, MAS gamma-averaged")
for n in range(-3, 4):
    print(f"{n:+d} {abs(toss[0, n]):.4f} {abs(toss_mean[n]):.4f} "
          f"{mas_mean[n].real:.4f}")
print(f"TOSS sideband power at gamma=0: {np.sum(abs(toss[0, 1:]) ** 2):.4f}")

# ---- controls: uneven rotor phases and a mistimed pulse ----
kappa = 0.2
uneven = np.mean((1 + kappa * np.cos(gammas))[:, None] * toss, axis=0)
assert abs(uneven[1] - kappa / 2 * A[1]) < 1e-9 and abs(uneven[1]) > 1e-3
print(f"gamma density 1+{kappa}cos(gamma): |sideband +1| = {abs(uneven[1]):.4f}")
timing_error = 0.02
bad = pulses + np.array([0, timing_error, 0, 0])
bad_mean = simulated_sidebands(D, offset, gammas, bad, start).mean(axis=0)
assert np.max(abs(bad_mean[1:])) > 1e-3
print(f"t2 late by {timing_error} period: largest averaged sideband = "
      f"{np.max(abs(bad_mean[1:])):.4f}")
weak_D = D * 1e-3
weak = simulated_sidebands(weak_D, 0.0, gammas, bad, start).mean(axis=0)
psi = TWO_PI * np.arange(64) / 64
c = np.fft.fft(xi(weak_D, psi)) / 64
residual = toss_residual(bad)
for m in (1, 2):
    f_m = residual[m - 1] + 1j * residual[m + 1]
    predicted = -abs(c[m]) ** 2 * np.conj(f_m) * np.exp(1j * TWO_PI * m * start)
    assert abs(weak[m] - predicted) < 0.01 * abs(predicted)

# ---- powder ----
direct_toss, direct_mas, formula_toss, formula_mas = 0, 0, 0, 0
for D_k, weight in orientations(delta, eta, 8, 8):
    a = fourier_coefficients(D_k)
    s = simulated_sidebands(D_k, offset, gammas, pulses, start).mean(axis=0)
    r = simulated_sidebands(D_k, offset, gammas, (), 0.0).mean(axis=0)
    direct_toss = direct_toss + weight * s
    direct_mas = direct_mas + weight * r
    formula_toss += weight * a[0]
    formula_mas += weight * abs(a[0]) ** 2
assert abs(direct_toss[0] - formula_toss) < 1e-8
assert abs(direct_mas[0] - formula_mas) < 1e-8
assert np.max(abs(direct_toss[1:])) < 1e-8

mean, power = powder_averages(delta, eta)
assert abs(mean[2]) > 0.01
print(f"powder over alpha, beta at fixed gamma: |TOSS sideband +2| = "
      f"{abs(mean[2]):.4f}")

small = 0.05
weak_mean, weak_power = powder_averages(small, eta)
trace_sq = small ** 2 * (3 + eta ** 2) / 2
assert abs((1 - weak_mean[0].real) / (trace_sq / 20) - 1) < 1e-3
assert abs((1 - weak_power[0]) / (trace_sq / 10) - 1) < 1e-3
print(f"weak case, anisotropy/rotor = {small}: lost centreband "
      f"TOSS {1 - weak_mean[0].real:.4e}, MAS {1 - weak_power[0]:.4e}")

print("powder: anisotropy/rotor, TOSS centreband, MAS centreband, MAS sidebands")
for ratio in (0.5, 1.0, 2.0, 3.0, 4.0, 6.0, 8.0):
    mean, power = powder_averages(ratio, eta)
    assert abs(mean[0].imag) < 1e-9 and abs(mean[0]) < 1
    assert abs(power.sum() - 1) < 1e-9
    print(f"{ratio:.1f} {mean[0].real:.4f} {power[0]:.4f} {1 - power[0]:.4f}")
fine_mean, fine_power = powder_averages(8.0, eta, 44, 36)
assert abs(fine_mean[0] - mean[0]) < 1e-6
assert abs(fine_power[0] - power[0]) < 1e-6

print("all assertions hold")
```

Running it gives:

```
Newton: step, t1..t4 (rotor periods), residual norm
0 0.15000000 0.25000000 0.85000000 1.75000000 2.22e+00
1 0.18689824 0.22609111 0.81310176 1.77390889 5.57e-02
2 0.18900244 0.23022496 0.81099756 1.76977504 4.19e-03
3 0.18882141 0.23005348 0.81117859 1.76994652 1.69e-06
4 0.18882135 0.23005346 0.81117865 1.76994654 4.81e-13
error(k+1)/error(k)^2 (1/period): 1.63 9.09 0.64
Jacobian condition number at root: 10.84
random starts: 400, converged to roots 1,2,3: 225 76 98
shortest ordered sequences: root, t1..t4, T (rotor periods)
1 0.1888 0.2301 0.8112 1.7699 2.0000
2 0.1228 0.2002 0.4239 1.4670 2.2411
3 0.5761 0.7998 0.8772 1.5330 1.7589
rotor 2.5 kHz, anisotropy 5.0 kHz, asymmetry 0.5, offset 1.3 kHz
root 1 pulse times and T (microseconds): 75.53 92.02 324.47 707.98 800.00
crystallite alpha 40.0 deg, beta 65.0 deg
N, |TOSS| at gamma=0, |TOSS| gamma-averaged, MAS gamma-averaged
-3 0.0898 0.0000 0.0081
-2 0.1220 0.0000 0.0149
-1 0.5458 0.0000 0.2979
+0 0.6504 0.6504 0.4230
+1 0.4182 0.0000 0.1749
+2 0.2560 0.0000 0.0655
+3 0.1149 0.0000 0.0132
TOSS sideband power at gamma=0: 0.5770
gamma density 1+0.2cos(gamma): |sideband +1| = 0.0418
t2 late by 0.02 period: largest averaged sideband = 0.0864
powder over alpha, beta at fixed gamma: |TOSS sideband +2| = 0.2340
weak case, anisotropy/rotor = 0.05: lost centreband TOSS 2.0311e-04, MAS 4.0617e-04
powder: anisotropy/rotor, TOSS centreband, MAS centreband, MAS sidebands
0.5 0.9798 0.9602 0.0398
1.0 0.9211 0.8501 0.1499
2.0 0.7106 0.5268 0.4732
3.0 0.4361 0.2633 0.7367
4.0 0.1786 0.1590 0.8410
6.0 -0.0742 0.1227 0.8773
8.0 -0.0126 0.0781 0.9219
all assertions hold
```
